# Imprint from Forty Trapped Electrons: Cell-to-Cell Spread in a Ferroelectric Capacitor: a numerical check

```python
# Result under test: a mean density n of trapped electrons in a square cell of
# side L gives N = n L^2 electrons, with relative Poisson spread 1/sqrt(N), and
# the imprint voltage q n t / eps_i of a ferroelectric capacitor has that spread.
# Symbols: d, eps_f = thickness and permittivity of the ferroelectric;
# t, eps_i = the same for the non-switching layer under the top electrode;
# electrons sit at the interface of the two; U = top minus bottom voltage.
# All material values are rough, typical model values for hafnia capacitors.
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu
from scipy.special import gammaln
from scipy.stats import poisson

q, eps0, nm = const.e, const.epsilon_0, 1e-9
density_cm2 = 1e13
density = density_cm2 * 1e4
side, d, t = 20 * nm, 10 * nm, 1 * nm
rel_f, rel_i, rel_out = 30.0, 20.0, 3.9
eps_f, eps_i = rel_f * eps0, rel_i * eps0
coercive, remanent = 1e8, 0.20             # V/m, C/m^2
temperature = const.zero_Celsius + 85
kT = const.k * temperature / q             # eV
area = side**2
mean_count = density * area
poisson_cv = 1 / math.sqrt(mean_count)
step = q * t / (eps_i * area)              # volts per electron
imprint = q * density * t / eps_i
assert abs(mean_count - 40) < 1e-9

# --- Counting statistics from points scattered over a wafer of many cells ---
rng = np.random.default_rng(12345)
cells_per_side = 200
n_cells = cells_per_side**2


def spread(values):
    return values.std() / values.mean()


filling = 0.5
n_sites = round(n_cells * mean_count / filling)
wafer = cells_per_side * side
xy = rng.random((2, n_sites)) * wafer
xy = xy[:, rng.random(n_sites) < filling]
half = np.floor(xy / (side / 2)).astype(int)
n_half = 2 * cells_per_side
quarter = np.bincount(half[0] * n_half + half[1], minlength=n_half**2)
quarter = quarter.reshape(n_half, n_half)
counts = quarter.reshape(cells_per_side, 2, cells_per_side, 2).sum(axis=(1, 3))
sampled_cv = spread(counts)
small_cv = 1 / math.sqrt(density * (side / 2)**2)
sampled_small_cv = spread(quarter)
assert abs(sampled_cv / poisson_cv - 1) < 0.02   # sampling error about 0.4 %
assert abs(sampled_small_cv / small_cv - 1) < 0.02

sites_each = round(mean_count / filling)
fixed_counts = (rng.random((n_cells, sites_each)) < filling).sum(axis=1)
fixed_cv = math.sqrt((1 - filling) / mean_count)
assert abs(spread(fixed_counts) / fixed_cv - 1) < 0.02

cell_index = (half[0] // 2) * cells_per_side + half[1] // 2
lever = rng.random(cell_index.size)
depth_sum = np.bincount(cell_index, weights=lever, minlength=n_cells)
depth_cv = math.sqrt(4 / (3 * mean_count))
assert abs(spread(depth_sum) / depth_cv - 1) < 0.02

n_minus, n_plus = 60, 20
minus = np.bincount(rng.integers(n_cells, size=n_minus * n_cells),
                    minlength=n_cells)
plus = np.bincount(rng.integers(n_cells, size=n_plus * n_cells),
                   minlength=n_cells)
mixed_cv = math.sqrt(n_minus + n_plus) / (n_minus - n_plus)
assert abs(spread(minus - plus) / mixed_cv - 1) < 0.02

thickness_spread = 0.10
thick = 1 + thickness_spread * rng.standard_normal(n_cells)
thick_cv = math.sqrt((1 + 1 / mean_count) * (1 + thickness_spread**2) - 1)
assert abs(spread(counts.ravel() * thick) / thick_cv - 1) < 0.02

tail_count = int(poisson.isf(1e-6, mean_count))


def explicit_tail(k):
    ks = np.arange(k + 1, 400)
    return np.exp(ks * math.log(mean_count) - mean_count
                  - gammaln(ks + 1)).sum()


assert explicit_tail(tail_count) <= 1e-6 < explicit_tail(tail_count - 1)


# --- Voltage shift per electron from a three-dimensional field solution ---
def shift_map(h, pad):
    """Loop shift in volts for one electron at each lateral interface node.

    The shift is the top voltage that restores the cell-averaged field in the
    ferroelectric. Outer side walls carry no flux; pad is the width outside.
    """
    hz = 0.5 * nm
    n = round((side + 2 * pad) / h)
    layers, interface = round((d + t) / hz), round(d / hz)
    centre = (np.arange(n) + 0.5) * h
    in_line = (centre > pad) & (centre < pad + side)
    inside = in_line[:, None] & in_line[None, :]
    stack = np.where(np.arange(layers) < interface, eps_f, eps_i)
    eps = np.where(inside[:, :, None], stack, rel_out * eps0)
    vertical = eps * h * h / hz
    node_eps = (eps[:, :, :-1] + eps[:, :, 1:]) / 2
    ids = np.arange(n * n * (layers - 1)).reshape(n, n, layers - 1)
    a, b = node_eps[:-1], node_eps[1:]
    link_x = 2 * a * b / (a + b) * hz
    a, b = node_eps[:, :-1], node_eps[:, 1:]
    link_y = 2 * a * b / (a + b) * hz
    first = np.concatenate([ids[:-1].ravel(), ids[:, :-1].ravel(),
                            ids[:, :, :-1].ravel()])
    second = np.concatenate([ids[1:].ravel(), ids[:, 1:].ravel(),
                             ids[:, :, 1:].ravel()])
    link = np.concatenate([link_x.ravel(), link_y.ravel(),
                           vertical[:, :, 1:-1].ravel()])
    size = ids.size
    off = coo_matrix((link, (first, second)), shape=(size, size)).tocsr()
    off = off + off.T
    top, bottom = np.zeros(size), np.zeros(size)
    top[ids[:, :, -1][inside]] = vertical[:, :, -1][inside]
    bottom[ids[:, :, 0][inside]] = vertical[:, :, 0][inside]
    total = np.asarray(off.sum(axis=1)).ravel() + top + bottom
    scale = eps0 * nm                      # keeps matrix entries near unity
    matrix = ((diags(total) - off) / scale).tocsc()
    lu = splu(matrix, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
              options={"SymmetricMode": True})
    positions = ids[:, :, interface - 1][inside]
    average = np.zeros(size)
    average[positions] = 1 / positions.size
    per_volt = average @ lu.solve(top / scale)
    response = lu.solve(average) / scale   # reciprocity: all positions at once
    result = q * response[positions] / per_volt
    charge = np.zeros(size)
    charge[positions[0]] = q / scale
    direct = average @ lu.solve(charge) / per_volt
    assert abs(direct / result[0] - 1) < 1e-7
    return result


planar_map = shift_map(1 * nm, 0.0)
assert np.allclose(planar_map, step, rtol=1e-7, atol=0)
edge_map = shift_map(1 * nm, 6 * nm)
edge_coarse = shift_map(2 * nm, 6 * nm)
edge_mean = edge_map.mean() / step
edge_mean_coarse = edge_coarse.mean() / step
edge_cv = math.sqrt((1 + spread(edge_map)**2) / mean_count)
edge_cv_coarse = math.sqrt((1 + spread(edge_coarse)**2) / mean_count)
assert abs(edge_mean_coarse / edge_mean - 1) < 0.05
assert abs(edge_cv / poisson_cv - 1) < 0.05


# --- Loop centre from numerical hysteresis branches ---
def polarization_at(voltage, sheet, branch):
    def pol(field):
        return remanent * math.tanh((field - branch * coercive) / 3e7)

    def mismatch(field):
        layer_field = (sheet + eps_f * field + pol(field)) / eps_i
        return field * d + layer_field * t + voltage
    return pol(brentq(mismatch, -2e9, 2e9, xtol=1e-3))


def loop_crossings(sheet):
    return np.array([brentq(lambda u: polarization_at(u, sheet, b), -4, 4)
                     for b in (-1, 1)])


clean_loop = loop_crossings(0.0)
charged_loop = loop_crossings(-q * density)
assert np.allclose(charged_loop - clean_loop, imprint, rtol=1e-5, atol=0)
coercive_voltage = (clean_loop[0] - clean_loop[1]) / 2

# --- Mutual repulsion, averaged over the cell area: electrons exchanged with
# the electrode. Point electrons can avoid one another, which weakens the
# reduction of the spread somewhat. ---
cap_sum = area * (eps_i / t + eps_f / d)
charging = q / cap_sum                     # eV per electron pair
numbers = np.arange(0, 401)


def shallow_moments(log_activity):
    logw = (numbers * log_activity - gammaln(numbers + 1)
            - charging * numbers**2 / (2 * kT))
    w = np.exp(logw - logw.max())
    w /= w.sum()
    mean = w @ numbers
    return mean, w @ (numbers - mean)**2


activity = brentq(lambda a: shallow_moments(a)[0] - mean_count, 0, 20)
shallow_cv = math.sqrt(shallow_moments(activity)[1]) / mean_count
shallow_formula = 1 / math.sqrt(1 / mean_count + charging / kT) / mean_count
assert abs(shallow_cv / shallow_formula - 1) < 0.02  # Gaussian approximation

# Deep level under the drive polarity that raises it most, with the
# polarization assumed to be fully switched
level_depth, drive = 1.5, 2.0              # eV below Fermi level, V
d_total = d + t * eps_f / eps_i
field_drive = (-drive + t * remanent / eps_i) / d_total
raised = drive + field_drive * d           # eV, without trapped charge
depth_left = level_depth - raised
mean_deep = square_deep = 0.0
for sites in range(0, 121):
    k = np.arange(sites + 1)
    logw = (gammaln(sites + 1) - gammaln(k + 1) - gammaln(sites - k + 1)
            + (depth_left * k - charging * k**2 / 2) / kT)
    w = np.exp(logw - logw.max())
    w /= w.sum()
    chance = poisson.pmf(sites, mean_count)
    mean_deep += chance * (w @ k)
    square_deep += chance * (w @ k**2)
deep_cv = math.sqrt(square_deep - mean_deep**2) / mean_deep
assert abs(deep_cv / poisson_cv - 1) < 0.03  # few levels empty under drive

# --- Sizes of tunnelling and of uncompensated polarization ---
barrier, mass_ratio, attempt_time = 3.6, 0.2, 1e-13
kappa = math.sqrt(2 * mass_ratio * const.m_e * barrier * q) / const.hbar
tunnel_time = attempt_time * math.exp(2 * kappa * t)
depol_field = t * remanent / eps_i / d_total
layer_field = depol_field * d / t


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("trapped density", density_cm2, "cm^-2", ".1e")
show("cell side", side / nm, "nm")
show("ferroelectric thickness", d / nm, "nm")
show("non-switching layer thickness", t / nm, "nm")
show("relative permittivity, ferroelectric", rel_f, "")
show("relative permittivity, layer", rel_i, "")
show("coercive field", coercive / 1e8, "MV/cm")
show("remanent polarization", remanent * 100, "uC/cm2")
show("temperature", temperature, "K", ".2f")
show("cell area", area * 1e4, "cm^2", ".2e")
show("mean electron count", mean_count, "electrons", ".2f")
show("standard deviation of count", math.sqrt(mean_count), "electrons")
show("Poisson relative spread", 100 * poisson_cv, "%", ".2f")
show("spread from scattered points", 100 * sampled_cv, "%", ".2f")
show("number of sampled cells", n_cells, "", "d")
show("trapped sheet charge", q * density * 100, "uC/cm2", ".3f")
show("loop shift per electron", step * 1e3, "mV", ".3f")
show("mean imprint voltage", imprint * 1e3, "mV", ".2f")
show("imprint standard deviation", imprint * poisson_cv * 1e3, "mV", ".2f")
show("imprint voltage / film thickness", imprint / d / 1e8, "MV/cm", ".4f")
show("coercive voltage", coercive_voltage, "V", ".3f")
show("numerical loop-centre shift",
     (charged_loop - clean_loop).mean() * 1e3, "mV", ".2f")
show("count exceeded with chance at most 1e-6", tail_count, "electrons", "d")
show("imprint at that count", tail_count * step * 1e3, "mV", ".1f")
show("mean count in 10 nm square", mean_count / 4, "electrons", ".1f")
show("Poisson spread in 10 nm square", 100 * small_cv, "%", ".2f")
show("site filling in fixed-site test", filling, "")
show("spread, fixed number of sites", 100 * fixed_cv, "%", ".2f")
show("spread, uniform depth in layer", 100 * depth_cv, "%", ".2f")
show("negative charges in mixed case", n_minus, "per cell", "d")
show("positive charges in mixed case", n_plus, "per cell", "d")
show("spread, mixed charges", 100 * mixed_cv, "%", ".2f")
show("assumed layer-thickness spread", 100 * thickness_spread, "%")
show("spread with thickness variation", 100 * thick_cv, "%", ".2f")
show("fringing (not converged): mean shift / planar shift", edge_mean, "", ".4f")
show("same, coarser lateral mesh", edge_mean_coarse, "", ".4f")
show("spread with fringing, 1 nm mesh", 100 * edge_cv, "%", ".3f")
show("spread with fringing, 2 nm mesh", 100 * edge_cv_coarse, "%", ".3f")
show("charging energy u", charging * 1e3, "meV", ".3f")
show("thermal energy kT", kT * 1e3, "meV", ".2f")
show("shallow-level spread, explicit sum", 100 * shallow_cv, "%", ".2f")
show("shallow-level spread, formula", 100 * shallow_formula, "%", ".2f")
show("deep level below Fermi level", level_depth, "eV", ".2f")
show("drive voltage", drive, "V", ".2f")
show("level rise from drive and polarization", raised, "eV", ".3f")
show("deep-level mean count under drive", mean_deep, "electrons", ".2f")
show("deep-level spread under drive", 100 * deep_cv, "%", ".2f")
show("tunnel barrier", barrier, "eV", ".2f")
show("tunnel mass / electron mass", mass_ratio, "", ".2f")
show("tunnel attempt time", attempt_time, "s", ".1e")
show("tunnel time through layer", tunnel_time, "s", ".1e")
show("uncompensated depolarizing field", depol_field / 1e8, "MV/cm", ".3f")
show("uncompensated layer field", layer_field / 1e8, "MV/cm", ".2f")
show("density equal to remanent polarization", remanent / q / 1e4,
     "cm^-2", ".2e")
print("finished without a failed check")
```

It prints:

```
trapped density: 1.0e+13 cm^-2
cell side: 20 nm
ferroelectric thickness: 10 nm
non-switching layer thickness: 1 nm
relative permittivity, ferroelectric: 30
relative permittivity, layer: 20
coercive field: 1 MV/cm
remanent polarization: 20 uC/cm2
temperature: 358.15 K
cell area: 4.00e-12 cm^2
mean electron count: 40.00 electrons
standard deviation of count: 6.325 electrons
Poisson relative spread: 15.81 %
spread from scattered points: 15.66 %
number of sampled cells: 40000
trapped sheet charge: 1.602 uC/cm2
loop shift per electron: 2.262 mV
mean imprint voltage: 90.48 mV
imprint standard deviation: 14.31 mV
imprint voltage / film thickness: 0.0905 MV/cm
coercive voltage: 1.150 V
numerical loop-centre shift: 90.48 mV
count exceeded with chance at most 1e-6: 73 electrons
imprint at that count: 165.1 mV
mean count in 10 nm square: 10.0 electrons
Poisson spread in 10 nm square: 31.62 %
site filling in fixed-site test: 0.5
spread, fixed number of sites: 11.18 %
spread, uniform depth in layer: 18.26 %
negative charges in mixed case: 60 per cell
positive charges in mixed case: 20 per cell
spread, mixed charges: 22.36 %
assumed layer-thickness spread: 10 %
spread with thickness variation: 18.77 %
fringing (not converged): mean shift / planar shift: 0.9967
same, coarser lateral mesh: 0.9982
spread with fringing, 1 nm mesh: 15.812 %
spread with fringing, 2 nm mesh: 15.812 %
charging energy u: 1.967 meV
thermal energy kT: 30.86 meV
shallow-level spread, explicit sum: 8.40 %
shallow-level spread, formula: 8.39 %
deep level below Fermi level: 1.50 eV
drive voltage: 2.00 V
level rise from drive and polarization: 1.243 eV
deep-level mean count under drive: 39.86 electrons
deep-level spread under drive: 15.70 %
tunnel barrier: 3.60 eV
tunnel mass / electron mass: 0.20
tunnel attempt time: 1.0e-13 s
tunnel time through layer: 6.0e-10 s
uncompensated depolarizing field: 0.982 MV/cm
uncompensated layer field: 9.82 MV/cm
density equal to remanent polarization: 1.25e+14 cm^-2
finished without a failed check
```
